# Pick's criterion and the Schur parametrisation: how many Matsubara points can be interpolated?

**Lecturer.** We fix the conventions first. A diagonal element of a fermionic Green's function is

$$G(z)=\int\frac{A(x)\,dx}{z-x},\qquad A\ge0,\qquad\int A\,dx=1,$$

where the spectral function $A$ is an integrable function of the energy $x$, measured from the chemical potential. Energies are counted in eV and $G$ in eV$^{-1}$, so both enter the formulas as pure numbers. A star denotes complex conjugation.

Write $f=-G$. The data are $M$ estimates $f_j$ of $f(z_j)$ at the Matsubara points

$$z_j=i\omega_j,\qquad \omega_j=(2j-1)\pi k_BT,\qquad j=1,\dots,M.$$

A *Nevanlinna function* is analytic in the upper half-plane and has a non-negative imaginary part there. We call the data *admissible* if a Nevanlinna function passes through all of them.

## Problem 1. The matrix in the data

*Show that error-free data make $K_{jk}=(f_j-f_k^*)/(z_j-z_k^*)$ positive definite. Then carry this matrix over to the unit disc.*

**Student.** I have $\operatorname{Im}f=\operatorname{Im}z\int A\,|x-z|^{-2}dx>0$, so $f$ is a Nevanlinna function. I can check the sign of each $\operatorname{Im}f_j$. Why do I need a matrix?

**Lecturer.** Because the values constrain one another. Subtracting two spectral integrals gives

$$K_{jk}=\int\frac{A(x)\,dx}{(x-z_j)(x-z_k^*)},\qquad v^\dagger Kv=\int A(x)\left|\sum_k\frac{v_k}{x-z_k^*}\right|^2dx.\tag{1}$$

For $v\ne0$ the sum is a nonzero rational function with finitely many zeros, so the integral is positive. Now try two imaginary values, $f_j=ig_j$ with $g_j>0$. Since $\omega_2=3\omega_1$,

$$\det K=\frac{(3g_1-g_2)(3g_2-g_1)}{48\,\omega_1^2}.$$

Data with $g_2>3g_1$ pass your sign test, yet no spectrum produces them.

**Student.** And what does the disc have to do with it?

**Lecturer.** The map $h(z)=(z-i)/(z+i)$ takes the upper half-plane onto the open unit disc. Apply it to arguments and values alike, assuming $f_j\ne-i$:

$$h_j=h(z_j),\qquad\lambda_j=h(f_j)=\frac{-G_j-i}{-G_j+i},\qquad G_j=-f_j.$$

A Nevanlinna function becomes a *Schur function*, $\theta(w)=h(f(z))$ with $w=h(z)$, which is analytic in the disc and obeys $|\theta|\le1$. The way back is $f=i(1+\theta)/(1-\theta)$. By the maximum principle, a Schur function that takes the value 1 is the constant 1, and finite data exclude that constant.

Use the identity

$$1-h(u)h(v)^*=\frac{-2i(u-v^*)}{(u+i)(v^*-i)}$$

in the numerator and the denominator of the *Pick matrix*:

$$P_{jk}=\frac{1-\lambda_j\lambda_k^*}{1-h_jh_k^*}=t_jK_{jk}t_k^*,\qquad t_j=\frac{z_j+i}{f_j+i}.\tag{2}$$

Thus $P$ and $K$ are *congruent*: $P=XKX^\dagger$ with $X$ invertible. By Sylvester's law of inertia they have the same numbers of positive, negative and zero eigenvalues, and we may test either.

## Problem 2. One point

*Find all Schur functions $\theta_1$ with $\theta_1(h_1)=\gamma_1$, where $\gamma_1=\lambda_1$ and $|\gamma_1|<1$.*

**Student.** The constant $\gamma_1$ does it.

**Lecturer.** That is one solution. To find them all, define $m_\xi(u)=(u-\xi)/(1-\xi^*u)$ for $|\xi|<1$. Multiplying out gives

$$1-m_\xi(u)\,m_\xi(v)^*=\frac{(1-|\xi|^2)(1-uv^*)}{(1-\xi^*u)(1-\xi v^*)}.\tag{3}$$

With $u=v$ this shows that $m_\xi$ preserves the unit disc and the unit circle. Its inverse is $m_{-\xi}$. So $m_{\gamma_1}(\theta_1)$ is a Schur function that vanishes at $h_1$. Divide out that zero with the factor $B_1$, where $B_j(w)=m_{h_j}(w)$:

$$\theta_2=\frac{m_{\gamma_1}(\theta_1)}{B_1}.$$

**Student.** You are dividing by something of modulus less than 1. That should push the quotient out of the disc.

**Lecturer.** The quotient is analytic, because the simple zero of $B_1$ cancels. On circles whose radius tends to 1, $|B_1|$ tends to 1 uniformly, and the maximum principle then gives $|\theta_2|\le1$ throughout. This is Schwarz's lemma. Solving for $\theta_1$,

$$\theta_1=\frac{B_1\theta_2+\gamma_1}{\gamma_1^*B_1\theta_2+1}.\tag{4}$$

Conversely, any Schur function $\theta_2$ inserted in (4) gives a Schur function, equal to $\gamma_1$ at $h_1$. Equation (4) therefore pairs the solutions one to one with all Schur functions. The remaining conditions $\theta_1(h_j)=\lambda_j$ become $\theta_2(h_j)=\lambda_j'$, with the reduced data

$$\lambda_j'=\frac{m_{\gamma_1}(\lambda_j)}{B_1(h_j)},\qquad j=2,\dots,M.\tag{5}$$

## Problem 3. Pick's criterion

*For distinct points $h_j$ in the open disc and any complex $\lambda_j$, prove that a Schur interpolant exists if and only if $P$ is positive semidefinite, $P\ge0$.*

**Student.** Problem 1 started from a spectrum. My numbers come from a Monte Carlo run. Why should a positive matrix produce a function?

**Lecturer.** Use induction on $M$. With no data, every Schur function is a solution and there is no matrix condition. For $M\ge1$ there are three cases.

First, some $|\lambda_j|>1$. Then no interpolant exists, and $P_{jj}<0$. Both statements fail together. In the other two cases all $|\lambda_j|\le1$.

Second, $|\lambda_1|=1$. The maximum principle forces an interpolant to be constant, so one exists precisely when all $\lambda_j$ equal $\lambda_1$. On the matrix side $P_{11}=0$. A semidefinite matrix with a zero diagonal element vanishes in that whole row, which again requires $\lambda_j=\lambda_1$ for all $j$. Such data give $P=0$, so the two conditions agree.

Third, $|\lambda_1|<1$. Problem 2 reduces the task to the $M-1$ data (5), with their own Pick matrix $P'$.

**Student.** But that is a different matrix. The reduction could create a negative eigenvalue or hide one.

**Lecturer.** Compute it. Put $\nu_j=m_{\gamma_1}(\lambda_j)$ and $\beta_j=B_1(h_j)$. Using (3) twice,

$$Q_{jk}\equiv\frac{1-\nu_j\nu_k^*}{1-\beta_j\beta_k^*}=\alpha_jP_{jk}\alpha_k^*,\qquad\alpha_j=\sqrt{\frac{1-|\gamma_1|^2}{1-|h_1|^2}}\;\frac{1-h_1^*h_j}{1-\gamma_1^*\lambda_j}.$$

Because $\nu_1=\beta_1=0$, the first row and column of $Q$ consist of ones. Subtract the first row from the other rows, then the first column from the other columns. This congruence leaves a 1 in the corner and, for $j,k\ge2$, the block

$$Q_{jk}-1=\beta_j\beta_k^*\,\frac{1-\lambda_j'\lambda_k'^*}{1-\beta_j\beta_k^*}=\kappa_jP'_{jk}\kappa_k^*,\qquad\kappa_j=\frac{h_j-h_1}{\sqrt{1-|h_1|^2}}.$$

None of these factors $\alpha_j$ and $\kappa_j$ vanishes. Hence $P$ is congruent to the block-diagonal matrix $\operatorname{diag}(1,P')$. The step removes one positive eigenvalue and keeps the signs of the rest. So $P\ge0$ is equivalent to $P'\ge0$, which by the induction hypothesis is equivalent to solvability. With Problem 1, **the data are admissible if and only if $P\ge0$.**

## Problem 4. All solutions

*Parametrise all interpolants when $P$ is positive definite, and decide what happens when it is semidefinite and singular.*

**Lecturer.** Repeat the reduction, and call the leading datum after $k-1$ reductions the *Schur parameter* $\gamma_k$. It is fixed by the first $k$ data. By Problem 3, $P$ is positive definite precisely when $|\gamma_k|<1$ for $k=1,\dots,M$. After $M$ steps no condition remains, so $\theta_{M+1}$ is an arbitrary Schur function.

Each step has the form (4), and fractional linear maps compose by matrix multiplication. With the factors ordered from left to right by increasing $k$,

$$\begin{pmatrix}a&b\\c&d\end{pmatrix}=\prod_{k=1}^M\begin{pmatrix}B_k&\gamma_k\\\gamma_k^*B_k&1\end{pmatrix},\qquad\theta=\frac{a\,\theta_{M+1}+b}{c\,\theta_{M+1}+d}.\tag{6}$$

The entries $a,b,c,d$ are functions of $w$. Every step is one to one, so (6) gives each solution once. The denominator is the product of the factors $1+\gamma_k^*B_k\theta_{k+1}$, and it cannot vanish because $|\gamma_kB_k\theta_{k+1}|<1$.

**Student.** How can I insert an arbitrary function without spoiling the fit?

**Lecturer.** Take the determinant:

$$ad-bc=\prod_{k=1}^M\left(1-|\gamma_k|^2\right)B_k.$$

It vanishes at every data point, and there the fraction in (6) is independent of $\theta_{M+1}$.

**Student.** So admissible data leave me a free function.

**Lecturer.** Provided $P$ is positive definite. If $P\ge0$ has rank $r<M$, then $r$ steps leave a zero Pick matrix. That is the second case of Problem 3: $\theta_{r+1}$ is a fixed constant of modulus 1. The interpolant is then unique and rational.

## Problem 5. Room for the next point

*Let the first $M$ data have a positive definite Pick matrix. Find the set of admissible values of $\lambda_{M+1}$ and bound its size.*

**Lecturer.** Evaluate (6) at $h_{M+1}$, where $ad-bc\ne0$. The number $\theta_{M+1}(h_{M+1})$ can lie anywhere in the closed unit disc, since constants are Schur functions. The map has no pole there, so the admissible values fill a closed disc. Call its radius $\rho_{M+1}$.

**Student.** With a whole function free, I expect a large disc.

**Lecturer.** Take two interpolants, $\theta$ and $\tilde\theta$. Half their difference is a Schur function with zeros at $h_1,\dots,h_M$. Applying Schwarz's lemma $M$ times gives $|\theta-\tilde\theta|\le2\prod_k|B_k|$. For Matsubara points the factors are

$$B_k(h(z))=\frac{z-i\omega_k}{z+i\omega_k},\qquad B_k(h_j)=\frac{j-k}{j+k-1}.\tag{7}$$

The diameter of the disc is the largest such difference at $h_{M+1}$, so

$$\rho_{M+1}\le\prod_{k=1}^M\frac{M+1-k}{M+k}=\frac{(M!)^2}{(2M)!}=\binom{2M}{M}^{-1}.\tag{8}$$

**Student.** Then I shall lower the temperature.

**Lecturer.** The temperature has cancelled from the bound, and the spectrum does not appear in it. Going from $M$ to $M+1$ divides the bound by $2(2M+1)/(M+1)$, which tends to 4. Each new datum has to hit a target whose size falls at least exponentially.

## Problem 6. How much error can be tolerated?

*Assume $A(-x)=A(x)$, so that $f(i\omega_j)=ig_j$ with real $g_j$. Let the estimates be $i(g_j+\delta_j)$, with their real parts set to zero and $|\delta_j|\le\sigma$. Find the value of $\sigma$ at which the errors $\delta_j=(-1)^j\sigma$ destroy admissibility, and a value below which no error pattern does.*

**Lecturer.** Define $C_{jk}=1/(\omega_j+\omega_k)$. The error-free matrix $K_{jk}=(g_j+g_k)C_{jk}$ is real and positive definite, and the errors add $(\delta_j+\delta_k)C_{jk}$ to it. For the alternating pattern the matrix is $K+\sigma E$, with

$$E_{jk}=\left[(-1)^j+(-1)^k\right]C_{jk}.$$

Let $\mu$ be the lowest eigenvalue of $Ev=\mu Kv$, which is the minimum of $v^TEv/v^TKv$. It is negative because $E_{11}<0$. The data are admissible precisely when $1+\sigma\mu\ge0$, that is, up to

$$\sigma_{\rm alt}(M)=-1/\mu.\tag{9}$$

**Student.** You chose that pattern yourself. My simulation has no reason to alternate.

**Lecturer.** Then bound all patterns at once. The errors change the quadratic form by $2\sum_j\delta_jv_j(Cv)_j$. With $e_j$ the $j$th unit vector, put

$$u=K^{1/2}v,\qquad p=K^{-1/2}e_j,\qquad q=K^{-1/2}Ce_j.$$

Then $2v_j(Cv)_j=u^T(pq^T+qp^T)u$ and $|u|^2=v^TKv$. The matrix in brackets has the eigenvalues $p\cdot q\pm|p||q|$ on the span of $p$ and $q$, and it vanishes on vectors orthogonal to both. Therefore

$$|2v_j(Cv)_j|\le\left(|p\cdot q|+|p||q|\right)v^TKv.$$

Sum over $j$. The perturbed matrix stays positive definite for every pattern if $\sigma$ is smaller than

$$\sigma_{\rm safe}(M)=\left\{\sum_{j=1}^M\left[\left|(K^{-1}C)_{jj}\right|+\sqrt{(K^{-1})_{jj}\,(CK^{-1}C)_{jj}}\right]\right\}^{-1}.\tag{10}$$

The smallest error amplitude that can destroy positive definiteness lies between (10) and (9).

## Problem 7. Noisy data for a correlated oxide metal

*A model of a correlated metallic oxide electrode has a Lorentzian quasiparticle peak at $x=0$, with assumed weight $Z$ = 0.5 and assumed half-width $\Gamma_0$ = 0.3 eV. Two Lorentzian Hubbard bands share the remaining weight equally. They lie at $\pm\varepsilon$ and have half-width $\Gamma_1$, with the assumed values $\varepsilon$ = 2 eV and $\Gamma_1$ = 0.6 eV. The temperature is 300 K. Represent the noise of a continuous-time quantum Monte Carlo (CT-QMC) run by errors bounded by an assumed $\sigma$ = 0.001 eV$^{-1}$. Find the largest $M$ that is admissible for all such errors. Then analyse the made-up run $\delta_j=(-1)^j\sigma$.*

**Lecturer.** All the numbers that follow belong to this model. A normalised Lorentzian with centre $x_0$ and half-width $\Gamma$ contributes $1/(x_0-z-i\Gamma)$ to $f$, as closing the contour in the lower half-plane shows. Hence

$$g_j=\frac{Z}{\omega_j+\Gamma_0}+\frac{(1-Z)(\omega_j+\Gamma_1)}{(\omega_j+\Gamma_1)^2+\varepsilon^2},$$

with $\omega_1$ = 0.0812 eV. Equations (9) and (10) give:

| $M$ | $\sigma_{\rm safe}$ (eV$^{-1}$) | $\sigma_{\rm alt}$ (eV$^{-1}$) |
|---|---|---|
| 4 | 0.0132 | 0.0195 |
| 5 | 0.00248 | 0.00255 |
| 6 | 4.00 × 10⁻⁴ | 5.15 × 10⁻⁴ |
| 7 | 5.86 × 10⁻⁵ | 5.93 × 10⁻⁵ |

Our $\sigma$ is below $\sigma_{\rm safe}(5)$ and above $\sigma_{\rm alt}(6)$. Five points survive every allowed error pattern, and six do not. A particular run can reach further, since error-free data are admissible for every $M$.

**Student.** That table needs the true spectrum. With a real run I would have nothing but the data.

**Lecturer.** Then use the recursion (5). For our run $\lambda_j=(g_j+\delta_j-1)/(g_j+\delta_j+1)$, and (7) supplies the divisors:

| $k$ | 1 | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|---|
| $\gamma_k$ | 0.162 | −0.314 | −0.374 | −0.178 | −0.470 | 2.23 |

The first five have modulus below 1, and $|\gamma_6|>1$. The largest admissible $M$ of this run is 5. Adding later points cannot repair the failure, because the six-point Pick matrix is a principal submatrix of every larger one.

**Student.** So the sixth point is the bad one. I would measure it again.

**Lecturer.** Look at its target. The disc of Problem 5 has radius 0.00201, within the bound 0.00397 from (8). All entries in (6) are real here, so $\theta_6=\pm1$ gives the ends of the real diameter. Converted by $g=(1+\lambda)/(1-\lambda)$, the allowed interval runs from 0.5316 to 0.5364 eV$^{-1}$.

The noisy sixth datum, 0.5398 eV$^{-1}$, lies outside it. So does the error-free value, 0.5388 eV$^{-1}$. The errors of the first five points have moved the interval away from the truth, and a perfect sixth measurement would fail as well.

**Student.** Then I shall run longer and improve all of them.

**Lecturer.** Between $M=4$ and $M=7$, $\sigma_{\rm alt}$ falls by a factor of 6.9 per point, as a geometric mean. Assume that the error scales as $N^{-1/2}$ with the number $N$ of independent samples. Keeping pace with this threshold then takes 48 times as many samples for each added point.

**Student.** At least the five admissible points should fix the spectrum at the Fermi level.

**Lecturer.** Test that with (6). Take a real constant $\theta_6=\tau$ with $|\tau|<1$, and read off $A(x)=\operatorname{Im}f(x+i0)/\pi$. At $z=0$ every $B_k$ equals $-1$, and the step (4) becomes

$$\frac{1+\theta_k}{1-\theta_k}=R_k\,\frac{1-\theta_{k+1}}{1+\theta_{k+1}},\qquad R_k=\frac{1+\gamma_k}{1-\gamma_k}.$$

Five such steps give

$$A(0)=\frac1\pi\,\frac{R_1R_3R_5}{R_2R_4}\,\frac{1-\tau}{1+\tau}.$$

The choice $\tau=0$ yields 0.199 eV$^{-1}$, while the model has 0.552 eV$^{-1}$. As $\tau$ runs from $-1$ to $1$, $A(0)$ takes every positive value, and each of these functions passes through all five data.

**Student.** But they violate the sum rule. At large $|x|$ every $B_k$ tends to 1 and $|\theta|$ stays below 1, so your $A$ tends to a positive constant.

**Lecturer.** Correct. Admissibility asks for a Nevanlinna function, and $\int A\,dx=1$ is an additional condition on $\theta_6$. For this run, Pick's criterion fixes the largest admissible $M$ at 5, and (6) lists every interpolant of those points. Selecting one spectrum from the list means choosing the Schur function $\theta_6$, which the five data leave free.